# Reduced energy of 50 keV arsenic in silicon and its nuclear stopping

## Problem

An arsenic ion with a kinetic energy of 50 keV enters silicon. It loses part of its energy by setting silicon atoms in motion. This loss is called nuclear stopping, although the nuclei do not touch: the force is the electrostatic repulsion of two nuclei, each partly screened by electrons.

Describe the repulsion by the universal Ziegler–Biersack–Littmark (ZBL) potential,

$$V(r)=\frac{KZ_1Z_2}{r}\,\varphi\!\left(\frac ra\right),\qquad K=\frac{e^2}{4\pi\varepsilon_0},$$

with the screening length and screening function

$$a=\frac{0.8853\,a_0}{Z_1^{0.23}+Z_2^{0.23}},$$

$$\varphi(x)=0.1818e^{-3.2x}+0.5099e^{-0.9423x}+0.2802e^{-0.4029x}+0.02817e^{-0.2016x}.$$

Here $a_0$ is the Bohr radius. The exponent 0.23 and the numbers in $\varphi$ are empirical parts of the model. Index 1 denotes the ion and index 2 the target atom.

The reduced energy is $\epsilon=a/d$, where $d$ is the distance of closest approach in a head-on collision without screening. The reduced nuclear stopping is a function of $\epsilon$ alone, for which the model supplies a closed-form fit, intended for $\epsilon\le30$:

$$s_n(\epsilon)\simeq\frac{\ln(1+1.1383\epsilon)}{2\left(\epsilon+0.01321\epsilon^{0.21226}+0.19593\epsilon^{0.5}\right)}.$$

Use $Z_1=33$, $M_1=74.9216$ u, $Z_2=14$, $M_2=28.0855$ u, $a_0=0.52918$ Å and $K=14.3996$ eV Å.

1. What is $\epsilon$ for this ion?
2. Is the ion close to the maximum of nuclear stopping, and on which side of it?
3. How much energy does it lose to nuclear stopping per nanometre of path?

Assume classical, non-relativistic, elastic collisions with one free silicon atom at a time, each initially at rest. The atoms are met at random impact parameters, so channelling along crystal rows is excluded.

## A tempting solution

The screening length needs $33^{0.23}=2.2349$ and $14^{0.23}=1.8349$, whose sum is 4.0698:

$$a=\frac{0.8853\times0.52918}{4.0698}\ \text{Å}=0.1151\ \text{Å}.$$

In a head-on collision the ion runs up the potential hill until its kinetic energy is used up. Without screening this gives

$$\frac{KZ_1Z_2}{d}=E,\qquad d=\frac{14.3996\times33\times14}{50\,000}\ \text{Å}=0.133\ \text{Å},$$

and therefore $\epsilon=0.1151/0.133=0.865$.

The closed form for $s_n$ has its maximum at $\epsilon=0.327$. The ion would then be well beyond the maximum, by a factor of 2.6 in energy, and its nuclear stopping would at first increase as it slowed down.

## Where it fails

The screening length is correct. The fault is in $KZ_1Z_2/d=E$, which turns all the kinetic energy into potential energy. At that instant both atoms would be at rest and the total momentum would be zero. But the ion brought in a momentum $M_1v$, and no external force acts on the pair. The silicon atom is free, so it starts to move while the ion is still approaching.

At closest approach in a head-on collision the separation has stopped changing. The two atoms then have equal velocities, not zero velocities. Momentum conservation fixes the common value:

$$M_1v=(M_1+M_2)V_c,\qquad V_c=\frac{M_1}{M_1+M_2}\,v.$$

This is also the velocity of the centre of mass. The kinetic energy still present is

$$\frac12(M_1+M_2)V_c^2=\frac{M_1}{M_1+M_2}\cdot\frac12M_1v^2=\frac{M_1}{M_1+M_2}\,E.$$

Only the remainder can be stored in the potential:

$$E_c=E-\frac{M_1}{M_1+M_2}E=\frac{M_2}{M_1+M_2}\,E.$$

The tempting solution would be right for a target atom of infinite mass, since $E_c\to E$ when $M_2\gg M_1$. Here the ion is the heavier partner, and most of the energy stays in the common motion.

## The reduced energy

The mass fraction is $M_2/(M_1+M_2)=0.2727$, so

$$E_c=0.2727\times50\ \text{keV}=13.63\ \text{keV}.$$

The correct unscreened head-on distance follows from $KZ_1Z_2/d=E_c$:

$$d=\frac{14.3996\times33\times14}{13\,633}\ \text{Å}=0.4880\ \text{Å}.$$

Hence

$$\epsilon=\frac ad=\frac{0.1151}{0.4880}=0.236\approx0.24.$$

This answers the first question. The earlier value was too large by $E/E_c=1/0.2727=3.67$.

In symbols,

$$\epsilon=\frac{aE_c}{KZ_1Z_2}=\frac{0.8853\,a_0}{K}\;\frac{M_2E}{Z_1Z_2(M_1+M_2)\left(Z_1^{0.23}+Z_2^{0.23}\right)}.$$

With $E$ in keV, the constant in front becomes $1000\times0.8853\,a_0/K$, where $a_0$ is in Å and $K$ in eV Å. The numbers stated above give 32.53 per keV; with the prefactor taken unrounded as $(9\pi^2/128)^{1/3}=0.88534$, as in the numerical output, it is 32.54 per keV. As a check of the arithmetic,

$$\epsilon=\frac{32.54\times13.633}{462\times4.0698}=0.236.$$

The length $d$ sets a scale; it is not the actual closest approach. With screening, a head-on collision stops approaching where $KZ_1Z_2\varphi(r_0/a)/r_0=E_c$, that is, at $r_0=d\,\varphi(r_0/a)$. Since $\varphi<1$ there, $r_0$ is smaller than $d$. The value $\epsilon=0.24$ says that $d$ is about four screening lengths, so screening matters strongly in these collisions.

## Why stopping depends on this variable

The second question compares $\epsilon$ with the position of a maximum. That is meaningful if the collision depends on energy through $\epsilon$, which the equations of motion show.

Let $\mu=M_1M_2/(M_1+M_2)$ be the reduced mass. Then $\frac12\mu v^2=E_c$, in agreement with the result above. Let $b$ be the impact parameter and $\chi$ the polar angle of the line joining the atoms. Conservation of energy and angular momentum in the relative motion reads

$$\frac12\mu\dot r^2+\frac12\mu r^2\dot\chi^2+V(r)=E_c,\qquad \mu r^2\dot\chi=\mu vb.$$

The second equation gives $\dot\chi=vb/r^2$. Inserting this into the first and dividing by $E_c=\frac12\mu v^2$ gives

$$\dot r^2=v^2\left[1-\frac{V(r)}{E_c}-\frac{b^2}{r^2}\right].$$

Therefore, on the outgoing half of the path,

$$\frac{d\chi}{dr}=\frac{\dot\chi}{\dot r}=\frac{b}{r^2\sqrt{1-V/E_c-b^2/r^2}}.$$

The incoming half sweeps the same angle by symmetry. Without a force the line joining the atoms would turn through $\pi$; the deflection $\theta$ is what is missing from $\pi$.

Now measure lengths in units of $a$: $x=r/a$ and $\beta=b/a$. The potential term becomes

$$\frac{V}{E_c}=\frac{KZ_1Z_2}{E_c}\,\frac{\varphi(x)}{r}=\frac{d}{a}\,\frac{\varphi(x)}{x}=\frac{\varphi(x)}{\epsilon x},$$

and the deflection is

$$\theta=\pi-2\beta\int_{x_0}^{\infty}\frac{dx}{x^2\sqrt{1-\varphi(x)/(\epsilon x)-\beta^2/x^2}},$$

where $x_0$ is the turning point, at which the square root vanishes. Charges, masses and energy have merged into $\epsilon$. This relies on a screening function of the same shape for every pair of atoms, which is the assumption behind the word "universal".

## From deflection to energy loss

In the centre-of-mass frame the silicon atom initially moves with velocity $-V_c\hat{\mathbf x}$, where $\hat{\mathbf x}$ is the direction of the ion. An elastic collision turns this velocity through $\theta$ without changing its magnitude, so it becomes $-V_c\hat{\mathbf n}$, with $\hat{\mathbf n}$ at angle $\theta$ to $\hat{\mathbf x}$. Adding the centre-of-mass velocity returns us to the laboratory frame:

$$\mathbf v_2=V_c(\hat{\mathbf x}-\hat{\mathbf n}),\qquad v_2^2=V_c^2(2-2\cos\theta)=4V_c^2\sin^2\frac\theta2.$$

The energy transferred is

$$T=\frac12M_2v_2^2=\frac{2M_2M_1^2v^2}{(M_1+M_2)^2}\sin^2\frac\theta2=\gamma E\sin^2\frac\theta2,\qquad\gamma=\frac{4M_1M_2}{(M_1+M_2)^2}.$$

For arsenic on silicon $\gamma=0.7933$, so a head-on collision transfers 39.7 keV. This can exceed $E_c=13.6$ keV because $T$ is measured in the laboratory frame, where the recoil also shares in the motion of the centre of mass.

In a path element $ds$ through $N$ atoms per unit volume, the ion meets on average $N\,ds\,2\pi b\,db$ atoms with impact parameters between $b$ and $b+db$. The mean loss is thus $-dE/ds=NS_n$, with

$$S_n=\int_0^\infty T\,2\pi b\,db=2\pi a^2\gamma E\int_0^\infty\sin^2\frac\theta2\,\beta\,d\beta.$$

Define

$$s_n(\epsilon)=2\epsilon\int_0^\infty\sin^2\frac\theta2\,\beta\,d\beta,\qquad\text{so that}\qquad S_n=\pi a^2\gamma E\,\frac{s_n(\epsilon)}{\epsilon}.$$

For a given pair of atoms $E/\epsilon$ is a constant. Hence $S_n$ is proportional to $s_n$, and both have their maximum at the same ion energy.

As a test, Newton's equations were solved for both atoms in the laboratory frame, in ordinary units and without using $\epsilon$. The recoil energies agreed with the formula for $T$ to better than $10^{-8}$ of $\gamma E$. Summed over impact parameter, they gave the same $S_n$ to the digits printed. The mass factor missing from the tempting solution is thereby confirmed by the motion itself.

## Why there is a maximum

Write $s_n=\epsilon A(\epsilon)$, where

$$A(\epsilon)=2\int_0^\infty\sin^2\frac\theta2\,\beta\,d\beta=\frac{S_n}{\pi a^2\gamma E}.$$

$A$ is an effective target area in units of $\pi a^2$, with each collision weighted by the fraction of the largest possible transfer that it achieves. Raising the energy raises that largest transfer but shrinks the effective area. Taking the logarithmic derivative,

$$\frac{d\ln s_n}{d\ln\epsilon}=1+\frac{d\ln A}{d\ln\epsilon}.$$

At the maximum the two effects balance, and $A$ locally falls as $1/\epsilon$.

The high-energy side can be understood from the Coulomb case $\varphi=1$. With $u=1/x$, the deflection integral becomes

$$\theta=\pi-2\beta\int_0^{u_0}\frac{du}{\sqrt{1-u/\epsilon-\beta^2u^2}}.$$

Set $q=1/(2\epsilon\beta)$ and complete the square:

$$1-\frac u\epsilon-\beta^2u^2=1+q^2-(\beta u+q)^2.$$

The integral, including its factor $\beta$, is an arcsine. At the turning point its argument is 1, so

$$\theta=\pi-2\left[\frac\pi2-\arcsin\frac{q}{\sqrt{1+q^2}}\right]=2\arcsin\frac{q}{\sqrt{1+q^2}}.$$

Therefore $\tan(\theta/2)=q$ and

$$\sin^2\frac\theta2=\frac{q^2}{1+q^2}=\frac1{1+4\epsilon^2\beta^2}.$$

At large $\beta$ this falls only as $1/\beta^2$, and the integral for $s_n$ diverges logarithmically. Screening removes the distant collisions. A crude way to represent it is to stop the integral at some $\beta_m$ of order one:

$$s_n\approx2\epsilon\int_0^{\beta_m}\frac{\beta\,d\beta}{1+4\epsilon^2\beta^2}=\frac{\ln(1+4\epsilon^2\beta_m^2)}{4\epsilon}.$$

For $\epsilon\beta_m\gg1$ this tends to $\ln(2\epsilon\beta_m)/(2\epsilon)$, which decreases with energy. For $\epsilon\beta_m\ll1$ it tends to $\epsilon\beta_m^2$, which increases. A maximum must lie between. The sharp cut-off is too crude to locate it, and at low energy the true effective area is not fixed but grows as the ion slows.

The full integrals with the universal $\varphi$ give these values:

| $\epsilon$ | $s_n$ | $A=s_n/\epsilon$ |
|---|---|---|
| 0.01 | 0.164 | 16.4 |
| 0.1 | 0.317 | 3.17 |
| 1 | 0.312 | 0.312 |
| 10 | 0.123 | 0.0123 |

Between $\epsilon=0.1$ and 1 the area shrinks by almost the same factor of ten by which the energy grows, so $s_n$ has nearly equal values at the two ends. Below this range the area changes more slowly than $1/\epsilon$; above it, faster. The mean slope $\Delta\ln A/\Delta\ln\epsilon$ over the three successive decades of the table is $-0.71$, $-1.01$ and $-1.41$. It passes only gradually through $-1$, so the slope of $\ln s_n$ stays small over a wide range of energy, and the maximum is broad.

## How close is 50 keV to the maximum?

Direct integration places the maximum at $\epsilon=0.312$, with $s_n=0.3506$. At the reduced energy of our ion it gives $s_n=0.3484$. The ratio is

$$\frac{0.3484}{0.3506}=0.994.$$

The arsenic energy at the maximum follows by proportion:

$$E_{\max}=50\ \text{keV}\times\frac{0.312}{0.2359}\approx66\ \text{keV}.$$

In this model the ion is therefore below the maximum, not above it. In energy it is some 24 % short of the peak position, yet its nuclear stopping is within 1 % of the peak height. "Close to the maximum" is a statement about height more than about position. Nuclear stopping exceeds 95 % of its peak value from $\epsilon=0.139$ to 0.677, which for arsenic in silicon means from roughly 30 to 140 keV. The mistaken value 0.865 lies outside this interval, on the wrong side.

The closed form can now be judged against the integrals it represents. At $\epsilon=0.2359$,

$$s_n\simeq\frac{\ln(1.2685)}{2(0.2359+0.0097+0.0952)}\approx0.349,$$

which is 99.1 % of the fitted maximum. At the points sampled between $\epsilon=0.1$ and 1, the fit deviates from direct integration by at most 0.86 %. Its maximum, however, is at $\epsilon=0.327$, or 69 keV, about 5 % higher in energy than the direct one.

A small error in height can indeed cause a larger shift in position. Let $\delta=\ln(\epsilon/\epsilon_{\max})$ and approximate the peak by $\ln s_n=\text{const}-\frac12c\,\delta^2$. Our ion has $\delta=\ln(0.2359/0.312)=-0.28$ and lies 0.0063 below the peak, so $c\approx2\times0.0063/0.28^2\approx0.16$. If a fit adds a slowly varying relative error $g\delta$, the maximum moves to the point where $-c\delta+g=0$, that is, to $\delta=g/c$. The observed shift $\ln(0.327/0.312)=0.047$ requires only $g\approx0.16\times0.047\approx0.008$. An error changing by 0.8 % while the energy grows by a factor $e$ is enough, which is comparable with the deviation found. The choice of potential matters in the same way. With $c\approx0.16$ and $\delta=-0.28$, a potential that lowered $s_n$ by a further $0.16\times0.28\approx4.5$ % for each factor $e$ in energy would move the maximum down to 50 keV. The peak energy of 66 keV, and with it the side on which the ion lies, therefore belongs to the universal potential. That the ion is close to the peak height is a safer conclusion, because the maximum is broad.

## Energy loss per nanometre

For the third question, insert the direct value of $s_n$:

$$S_n=\pi(0.1151\ \text{Å})^2\times39\,660\ \text{eV}\times\frac{0.3484}{0.2359}\approx2.44\times10^3\ \text{eV Å}^2.$$

Silicon has eight atoms in a cubic cell of edge 5.431 Å, so

$$N=\frac{8}{(5.431\ \text{Å})^3}=0.04994\ \text{Å}^{-3}.$$

The crystal structure is used here only to obtain the density; the collisions are still taken as random. The mean nuclear energy loss is

$$NS_n\approx122\ \text{eV/Å}\approx1.2\ \text{keV/nm}.$$

Because the maximum is broad, this rate changes little as the ion slows from 50 to 30 keV: it falls by about 4 %. If nuclear stopping acted alone, those 20 keV would be lost along roughly 17 nm of path. This is length along the track, not depth, since the ion is also deflected.

The rate is an average over many ions. A single close collision can remove tens of keV, while most distant ones remove very little, so an individual ion does not follow a smooth loss curve.

Electronic stopping, the energy given to the electrons, has been left out. It adds to the total loss, and the maximum found here belongs to the nuclear part alone. In a crystal aligned with the beam, channelled ions avoid small impact parameters, and the uniform weighting $2\pi b\,db$ fails. At very low energies the ion interacts with several atoms at once, and the picture of separate binary collisions fails too. Finally, the universal potential is an average description of many atom pairs. For a particular pair it is an approximation, so the two figures in $\epsilon\approx0.24$ and 1.2 keV/nm are results of the model, not a measure of its accuracy for arsenic in silicon. The numerical output below lists the values with more digits so that the arithmetic can be followed.

## Numbers as computed

```
Z1, Z2: 33, 14
M1, M2: 74.9216, 28.0855 u
Laboratory energy: 50.0 keV
K = e^2/(4 pi eps0): 14.3996 eV angstrom
Bohr radius: 0.52918 angstrom
Screening prefactor: 0.8853
Z1^0.23, Z2^0.23: 2.2349, 1.8349
Sum of these powers: 4.0698
Screening length a: 0.1151 angstrom
M2/(M1+M2): 0.2727
Centre-of-mass energy: 13.633 keV
Unscreened head-on distance d: 0.4880 angstrom
Practical coefficient: 32.54 per keV
Reduced energy eps: 0.2359
Wrong eps if lab energy is used: 0.865
gamma: 0.7933
Largest recoil energy: 39.66 keV
Direct s_n at 50 keV: 0.3484
Direct peak: eps = 0.312, s_n = 0.3506
s_n at 50 keV / peak s_n: 99.4 percent
As energy at direct peak: 66.2 keV
95 percent interval in eps: 0.139 to 0.677
95 percent interval in energy: 30 to 144 keV
Direct s_n at eps = 0.01: 0.1639
Direct s_n at eps = 0.1: 0.3173
Direct s_n at eps = 1: 0.3118
Direct s_n at eps = 10: 0.1226
Fitted s_n at 50 keV: 0.3490
Fitted peak: eps = 0.327, s_n = 0.3520
As energy at fitted peak: 69.4 keV
Fitted s_n at 50 keV / fitted peak: 99.1 percent
Largest fit deviation, eps 0.1 to 1: 0.86 percent
S_n, reduced route: 2438.6 eV angstrom^2
S_n, laboratory trajectories: 2438.6 eV angstrom^2
Largest recoil mismatch / T_max: 5.6e-09
Silicon lattice parameter: 5.4310 angstrom
Silicon atomic density: 0.04994 per angstrom^3
Nuclear energy loss: 1.218 keV/nm
```
